**Switching transients: KAI kernel averaged over a Lorentzian in log time**

With $x=\log_{10}(t/\mathrm s)$, $p=\Delta P/2P_s$, kernel $K(s)=1-\exp(-10^{ns})$, $a=1/(n\ln10)$ and a Lorentzian of centre $x_1$ and half-width $w$, the transient differs from $\tfrac12+\pi^{-1}\arctan[(x-x_1+\gamma a)/w]$ by at most $(\sqrt3\pi/32)(a/w)^2$. Random dipoles $\pm\mu$ of density $n_d$ give a Lorentzian field of half-width $\Gamma=8\pi^2n_d\mu/(9\sqrt3\varepsilon)$ (Gaussian units), and the Merz law $t_0=t_\infty e^{\alpha/E_{\rm loc}}$ maps it to $x_1$, $w$ and a non-switching fraction $f_0=\arctan(\Gamma/E)/\pi$. The program asserts the KAI law and $\Gamma$ against Monte Carlo, the working formula and a Fourier form against quadrature of the definition, and the bound, tail, widths, Avrami slope and truncation error. It also asserts the analytic Jacobian against finite differences, its Levenberg-Marquardt fit against a second optimiser, and the predicted standard errors against the scatter of 150 refits. For model parameters with $\Gamma=97.3$ statV/cm, the reduced $\chi^2$ is 28 for KAI and 1.62 for the arctangent at 500 statV/cm, and 1.03 for the global fit, which recovers $t_\infty$, $\alpha$ and $\Gamma$ within one standard error. Freeing $n$ gives $2.26\pm0.11$ against the input 2.

## Numerical verification

```python
# Ferroelectric switching transients: KAI kernel averaged over a Lorentzian in log time.
# x=log10(t/s), p=dP/(2Ps), kernel K(s)=1-exp(-10^(n s)), a=1/(n ln10),
# L(z)=(w/pi)/((z-x1)^2+w^2), A(y)=1/2+atan(y/w)/pi.  Results under test:
#  p(x)=int L K dz = <A(x-x1-a u)>, u with density exp(u-e^u);
#  |p-A(x-x1+gamma a)| <= sqrt(3) pi/32 (a/w)^2;
#  random +-mu dipoles (density nd, permittivity eps, Gaussian units) give a Lorentzian
#  field of half-width G=8 pi^2 nd mu/(9 sqrt3 eps); with t0=tinf exp(alpha/Eloc), Eloc>0:
#  x1=xinf+alpha E/((E^2+G^2)ln10), w=alpha G/((E^2+G^2)ln10), film p = p - atan(G/E)/pi.
#  A global Levenberg-Marquardt fit recovers (xinf, alpha, G) from synthetic data.
import numpy as np
from scipy import constants as sc, integrate as si, optimize as so, special as sp, stats

rng = np.random.default_rng(7)
pi, ln10, gam = np.pi, np.log(10.0), np.euler_gamma
e_esu = sc.e * sc.c * 10
kV = sc.c * 1e-9  # kV/cm per statV/cm
d, nd, eps, alpha, xinf, n0, sig = 2e-8, 3e20, 300.0, 5000.0, -9.0, 2.0, 0.004
mu = 2 * e_esu * d
G = 8 * pi**2 * nd * mu / (9 * np.sqrt(3) * eps)
fields = np.array([400.0, 500.0, 700.0])
xs = np.linspace(-8, 0, 33)
a0 = 1 / (n0 * ln10)

# KAI law from simulated nuclei in 2D (v=1, N=1 or J=1): first arrival at the origin
for cont, T in ((False, 1.2), (True, 1.5)):
    M = 100000
    cnt = rng.poisson(pi * T**2 * (T if cont else 1.0), M)
    idx = np.repeat(np.arange(M), cnt)
    arr = T * np.sqrt(rng.random(idx.size)) + (T * rng.random(idx.size) if cont else 0.0)
    first = np.full(M, np.inf)
    np.minimum.at(first, idx, arr)
    for t in np.linspace(0.2, T, 6):
        assert abs(np.mean(first <= t) - 1 + np.exp(-pi * (t**3 / 3 if cont else t**2))) < 7e-3

u = np.arange(-38.0, 4.05, 0.1)
wu = 0.1 * np.exp(u - np.exp(u))
assert abs(wu.sum() - 1) < 1e-12 and abs(wu @ u + gam) < 1e-11
assert abs(wu @ u**2 - gam**2 - pi**2 / 6) < 1e-10

def nls(x, x1, w, a):  # p and derivatives with respect to x1, w, a
    y = np.atleast_1d(x)[:, None] - x1 - a * u
    q = 1 / (pi * (y * y + w * w))
    return (0.5 + np.arctan(y / w) / pi) @ wu, -(w * q) @ wu, -(y * q) @ wu, -(w * q) @ (wu * u)

def unswitched_def(x, x1, w, n):  # 1-p by adaptive quadrature of the definition
    L = lambda z: w / pi / ((z - x1)**2 + w * w)
    lo, hi = x - 4 / n, x + 16 / n
    o = dict(epsabs=1e-14, epsrel=1e-12, limit=400)
    s = si.quad(lambda z: L(z) * np.exp(-10**(n * (x - z))), lo, hi,
                points=sorted({x, min(max(x1, lo + 1e-3 / n), hi - 1e-3 / n)}), **o)[0]
    m = max(hi, x1)
    return s + (si.quad(L, hi, m, **o)[0] if m > hi else 0.0) + si.quad(L, m, np.inf, **o)[0]

def p_fourier(y, w, a):
    f = lambda k: np.exp(-w * k) * (np.exp(1j * k * y) * sp.gamma(1 - 1j * k * a)).imag / k
    return 0.5 + si.quad(f, 1e-12, 36 / (w + pi * a / 2), limit=800, epsabs=1e-12)[0] / pi

for w, n in ((0.3, 1.0), (0.8, 2.0), (1.5, 3.0)):
    a = 1 / (n * ln10)
    for y in (-4.0, -0.7, 0.0, 0.5, 3.0):
        ref = 1 - unswitched_def(y, 0.0, w, n)
        assert abs(nls(y, 0, w, a)[0][0] - ref) < 1e-9 and abs(p_fourier(y, w, a) - ref) < 1e-8
    y = 200.0  # neglected terms are of order 1/y^3 relative to the leading one
    tail = w / (pi * y) * (1 - gam * a / y + (a * a * (gam**2 + pi**2 / 6) - w * w / 3) / y**2)
    assert abs(unswitched_def(y, 0.0, w, n) / tail - 1) < 5e-7

def arctan_error(w, a):
    y = np.linspace(-6 * w, 6 * w, 2001)
    return np.max(abs(nls(y, 0, w, a)[0] - 0.5 - np.arctan((y + gam * a) / w) / pi))
cb = np.sqrt(3) * pi / 32
for r in (0.02, 0.1, 0.3, 1.0, 2.0):
    assert arctan_error(1.0, r) <= cb * r * r
assert abs(arctan_error(1.0, 0.02) / (cb * 4e-4) - 1) < 0.02
yy = np.linspace(-5, 5, 201)
_, dx, _, da = nls(yy, 0, 1.0, 0.01)
assert np.max(abs(da + gam * dx)) < 0.03 / pi  # n trades against the time scale

K = lambda s, n: 1 - np.exp(-10.0**(n * s))
kai_w = so.brentq(lambda s: K(s, n0) - .9, -3, 1) - so.brentq(lambda s: K(s, n0) - .1, -3, 1)
assert abs(kai_w - np.log10(np.log(10) / np.log(10 / 9)) / n0) < 1e-9
qx = lambda f: so.brentq(lambda x: 1 - unswitched_def(x, 0, 0.8, 200.0) - f, -5, 5)
assert abs(qx(.9) - qx(.1) - 1.6 * np.tan(0.4 * pi)) < 1e-4  # nearly step kernel
av = lambda x: np.log(-np.log(unswitched_def(x, 0, 0.8, 200.0)))
assert abs((av(1e-3) - av(-1e-3)) / (2e-3 * ln10) * pi * 0.8 * ln10 * np.log(2) / 2 - 1) < 0.01

# Lorentzian local field: the two integrals, then explicit sums over random dipoles
i1 = si.quad(lambda t: 2 * np.sin(t / 2)**2 / t**2, 1e-12, 1)[0] + 1 \
    - si.quad(lambda t: 1 / t**2, 1, np.inf, weight='cos', wvar=1.0)[0]
i2 = si.quad(lambda t: abs(3 * t * t - 1), 0, 1, points=[3**-.5])[0]
assert abs(i1 - pi / 2) < 1e-7 and abs(i2 - 4 / (3 * np.sqrt(3))) < 1e-10
R3 = 200 / (4 * pi * nd / 3)  # sphere with 200 dipoles on average
parts = []
for _ in range(10):
    idx = np.repeat(np.arange(10000), rng.poisson(200, 10000))
    c = rng.random(idx.size)
    s = 2.0 * rng.integers(0, 2, idx.size) - 1
    parts.append(np.bincount(idx, s * mu * (3 * c * c - 1) / (eps * R3 * (1 - rng.random(idx.size))), 10000))
dE = np.concatenate(parts)
G_mc = 0.5 * (np.quantile(dE, .75) - np.quantile(dE, .25))
assert abs(G_mc / G - 1) < 0.02 and stats.kstest(dE / G, 'cauchy').statistic < 7e-3

def shape(E, xi, al, g):
    D = E * E + g * g
    return xi + al * E / (D * ln10), al * g / (D * ln10), np.arctan(g / E) / pi

def film_def(x, E):  # midpoint rule over the local field E+G tan(theta) > 0
    lo, N = -np.arctan(E / G), 20000
    h = (pi / 2 - lo) / N
    z = xinf + alpha / (ln10 * (E + G * np.tan(lo + h * (np.arange(N) + .5))))
    return K(np.atleast_1d(x)[:, None] - z, n0).sum(1) * h / pi

def model(th, Es=fields):
    n = th[3] if len(th) > 3 else n0
    a, P, J = 1 / (n * ln10), [], []
    for E in Es:
        x1, w, f0 = shape(E, *th[:3])
        p, px, pw, pa = nls(xs, x1, w, a)
        g, cc = th[2], th[1] / ln10
        D = E * E + g * g
        cols = [px, (px * E + pw * g) / (D * ln10),
                cc * (-2 * E * g * px + (E * E - g * g) * pw) / D**2 - E / (pi * D), -pa * a / n]
        P.append(p - f0)
        J.append(np.array(cols[:len(th)]).T)
    return np.concatenate(P), np.vstack(J)

true = np.array([xinf, alpha, G])
clean = np.concatenate([film_def(xs, E) for E in fields])
assert np.max(abs(clean - model(true)[0])) < 1e-7
for j, E in enumerate(fields):
    x1, w, f0 = shape(E, *true)
    loc = E + dE
    z = xinf + alpha / (ln10 * loc[loc > 0])
    mc = np.array([K(x - z, n0).sum() / loc.size for x in xs])
    assert np.max(abs(mc - model(true, [E])[0])) < 7e-3 and abs(np.mean(loc <= 0) - f0) < 4e-3
    for dl in (0.0, 0.2):
        delta = film_def(xinf + dl, E)[0] - (nls(xinf + dl, x1, w, a0)[0][0] - f0)
        assert 0 < delta < f0 * np.exp(-10**(n0 * dl))
t4 = np.array([-8.8, 4700.0, 110.0, 1.7])
for k, h in enumerate((1e-4, 0.1, 1e-2, 1e-4)):
    dv = np.eye(4)[k] * h
    fd = (model(t4 + dv)[0] - model(t4 - dv)[0]) / (2 * h)
    assert np.max(abs(fd - model(t4)[1][:, k])) < 1e-6 * np.max(abs(fd))

def errors(J):
    s = np.linalg.norm(J, axis=0)
    C = np.linalg.inv((J / s).T @ (J / s)) / np.outer(s, s) * sig**2
    return np.sqrt(np.diag(C)), C

def lm(th, dat):
    th, lam = np.array(th, float), 1e-3
    p, J = model(th)
    for it in range(1, 201):
        H = J.T @ J
        st = np.linalg.solve(H + lam * np.diag(np.diag(H)), J.T @ (dat - p))
        if np.max(abs(st) * np.sqrt(np.diag(H))) < 1e-8:
            break
        tr = th + st
        if np.all(tr[1:] > 0):
            p2, J2 = model(tr)
            if np.sum((dat - p2)**2) <= np.sum((dat - p)**2):
                th, p, J, lam = tr, p2, J2, lam / 10
                continue
        lam *= 10
    return th, np.sum((dat - p)**2) / sig**2 / (dat.size - th.size), J, it

data = clean + sig * rng.standard_normal(clean.size)
E, mid = fields[1], slice(33, 66)
x1, w, f0 = shape(E, *true)
kai = so.least_squares(lambda q: (q[0] * K(xs - q[1], q[2]) - data[mid]) / sig, [.9, -5, .4],
                       bounds=([.1, -9, .05], [2, 0, 4]))
atan_fit = lambda y: so.least_squares(
    lambda q: (q[0] + np.arctan((xs - q[1]) / q[2]) / pi - y) / sig, [.45, -5, 1])
at, at_clean = atan_fit(data[mid]), atan_fit(clean[mid])
chi_kai, chi_at = 2 * kai.cost / 30, 2 * at.cost / 30
assert abs(at_clean.x[1] - (x1 - gam * a0)) < 0.3 * gam * a0
g0 = E * np.tan(pi * (0.5 - at.x[0]))
start = [at.x[1] + gam * a0 - at.x[2] * E / g0, ln10 * at.x[2] * (E * E + g0 * g0) / g0, g0]
fit, chi, J, its = lm(start, data)
err, _ = errors(J)
assert np.all(abs(fit - true) < 4 * err) and abs(chi - 1) < 0.55
assert chi_kai > 4 and kai.x[2] < 1
ref = so.least_squares(lambda q: (model(q)[0] - data) / sig, start, jac='3-point',
                       x_scale=[1, 1e3, 1e2], xtol=1e-13, ftol=1e-13, gtol=1e-13)
assert np.all(abs(ref.x - fit) < 0.01 * err)
reps = np.array([lm(fit, clean + sig * rng.standard_normal(clean.size))[0] for _ in range(150)])
ratio = reps.std(0, ddof=1) / err
assert np.all((ratio > .75) & (ratio < 1.3)) and np.all(abs(reps.mean(0) - true) < .4 * err)
fit4, chi4, J4, _ = lm(list(fit) + [n0], data)
err4, C4 = errors(J4)
assert abs(fit4[3] - n0) < 4 * err4[3]
sn = [errors(model(np.append(true, n0), [F])[1])[0][3] for F in fields]
assert sn[0] > sn[1] > sn[2]
xq = [so.brentq(lambda x: film_def(x, E)[0] - f, -8.5, 4) for f in (.1, .5, .9)]

print(f"e = {e_esu:.5e} esu; 1 statV/cm = {kV:.5f} kV/cm")
print(f"dipole: charge 2e, d = {d:.1e} cm, mu = {mu:.4e} esu cm")
print(f"nd = {nd:.1e} cm^-3, eps = {eps:.0f}, n = {n0:.0f}, tinf = {10**xinf:.1e} s")
print(f"alpha = {alpha:.0f} statV/cm = {alpha*kV:.1f} kV/cm; alpha/ln10 = {alpha/ln10:.1f} statV/cm")
print(f"data: {xs.size} times/field, {10**xs[0]:.0e} to {10**xs[-1]:.0e} s, noise {sig}")
print(f"prefactor 8pi^2/(9 sqrt3) = {8*pi**2/(9*np.sqrt(3)):.4f}")
print(f"G = {G:.2f} statV/cm = {G*kV:.2f} kV/cm; Monte Carlo G = {G_mc:.1f} statV/cm")
print(f"a = {a0:.4f} decades; gamma*a = {gam*a0:.4f} decades; kernel sd = {pi*a0/6**.5:.4f} decades")
print(f"bound constant = {cb:.4f}; KAI 10-90 width*n = {kai_w*n0:.4f}, n=2: {kai_w:.4f} decades")
print(f"arctan 10-90 width/w = {2*np.tan(.4*pi):.4f}; median Avrami slope*w = {2/(pi*ln10*np.log(2)):.4f} decades")
for F, s_n in zip(fields, sn):
    b1, bw, bf = shape(F, *true)
    print(f"E = {F:.0f} statV/cm = {F*kV:.1f} kV/cm: x1 = {b1:.4f}, t1 = {10**b1:.3e} s")
    print(f"  w = {bw:.4f} decades (linearised {alpha*G/(F*F*ln10):.4f}), f0 = {bf:.4f}, a/w = {a0/bw:.4f}")
    print(f"  arctan error {arctan_error(bw, a0):.5f} <= bound {cb*(a0/bw)**2:.5f}; sigma(n) alone = {s_n:.2f}")
print(f"--- E = {E:.0f} statV/cm ---")
print(f"6.155 w = {2*np.tan(.4*pi)*w:.3f} decades; median Avrami slope = {2/(pi*ln10*np.log(2)*w):.3f}")
print(f"film p=0.1,0.5,0.9 at t = {10**xq[0]:.2e}, {10**xq[1]:.2e}, {10**xq[2]:.2e} s")
print(f"film 0.1-0.9 span = {xq[2]-xq[0]:.2f} decades; saturation p = {1-f0:.4f}")
print(f"film p at {10**xs[0]:.0e} s = {clean[33]:.4f}, at {10**xs[-1]:.0e} s = {clean[65]:.4f}")
print(f"KAI fit: amp = {kai.x[0]:.3f}, log10 t0 = {kai.x[1]:.3f}, n = {kai.x[2]:.3f}, chi2red = {chi_kai:.1f}")
print(f"arctan fit: c = {at.x[0]:.4f}, xc = {at.x[1]:.3f}, w = {at.x[2]:.3f} decades, chi2red = {chi_at:.2f}")
print(f"noise-free arctan xc = {at_clean.x[1]:.4f}, w = {at_clean.x[2]:.4f}; x1-gamma*a = {x1-gam*a0:.4f}")
print(f"start: xinf = {start[0]:.3f}, alpha = {start[1]:.0f}, G = {start[2]:.1f} statV/cm")
print(f"--- global fit, n fixed: {its} iterations, chi2red = {chi:.2f}, dof = {data.size-3} ---")
print(f"xinf = {fit[0]:.3f} +- {err[0]:.3f}; tinf = {10**fit[0]:.2e} s")
print(f"alpha = {fit[1]:.0f} +- {err[1]:.0f} statV/cm = {fit[1]*kV:.0f} +- {err[1]*kV:.0f} kV/cm")
print(f"G = {fit[2]:.2f} +- {err[2]:.2f} statV/cm = {fit[2]*kV:.2f} +- {err[2]*kV:.2f} kV/cm")
print(f"nd from fitted G = {nd*fit[2]/G:.3e} cm^-3")
print(f"scatter of {len(reps)} refits / predicted error = {ratio[0]:.2f}, {ratio[1]:.2f}, {ratio[2]:.2f}")
print(f"n free: n = {fit4[3]:.2f} +- {err4[3]:.2f}, xinf = {fit4[0]:.3f} +- {err4[0]:.3f}, chi2red = {chi4:.2f}")
print(f"correlation(n, xinf) = {C4[0,3]/(err4[0]*err4[3]):.2f}")
print("verified")
```

Printed output:

```
e = 4.80320e-10 esu; 1 statV/cm = 0.29979 kV/cm
dipole: charge 2e, d = 2.0e-08 cm, mu = 1.9213e-17 esu cm
nd = 3.0e+20 cm^-3, eps = 300, n = 2, tinf = 1.0e-09 s
alpha = 5000 statV/cm = 1499.0 kV/cm; alpha/ln10 = 2171.5 statV/cm
data: 33 times/field, 1e-08 to 1e+00 s, noise 0.004
prefactor 8pi^2/(9 sqrt3) = 5.0651
G = 97.31 statV/cm = 29.17 kV/cm; Monte Carlo G = 96.9 statV/cm
a = 0.2171 decades; gamma*a = 0.1253 decades; kernel sd = 0.2785 decades
bound constant = 0.1700; KAI 10-90 width*n = 1.3395, n=2: 0.6698 decades
arctan 10-90 width/w = 6.1554; median Avrami slope*w = 0.3989 decades
E = 400 statV/cm = 119.9 kV/cm: x1 = -3.8747, t1 = 1.335e-04 s
  w = 1.2469 decades (linearised 1.3207), f0 = 0.0760, a/w = 0.1741
  arctan error 0.00485 <= bound 0.00516; sigma(n) alone = 0.58
E = 500 statV/cm = 149.9 kV/cm: x1 = -4.8156, t1 = 1.529e-05 s
  w = 0.8144 decades (linearised 0.8453), f0 = 0.0612, a/w = 0.2666
  arctan error 0.01071 <= bound 0.01209; sigma(n) alone = 0.32
E = 700 statV/cm = 209.9 kV/cm: x1 = -5.9567, t1 = 1.105e-06 s
  w = 0.4231 decades (linearised 0.4313), f0 = 0.0440, a/w = 0.5133
  arctan error 0.03258 <= bound 0.04479; sigma(n) alone = 0.17
--- E = 500 statV/cm ---
6.155 w = 5.013 decades; median Avrami slope = 0.490
film p=0.1,0.5,0.9 at t = 3.49e-07, 1.73e-05, 5.20e+01 s
film 0.1-0.9 span = 8.17 decades; saturation p = 0.9388
film p at 1e-08 s = 0.0223, at 1e+00 s = 0.8867
KAI fit: amp = 0.855, log10 t0 = -4.545, n = 0.444, chi2red = 28.0
arctan fit: c = 0.4411, xc = -4.925, w = 0.851 decades, chi2red = 1.62
noise-free arctan xc = -4.9326, w = 0.8451; x1-gamma*a = -4.9409
start: xinf = -9.347, alpha = 5419, G = 93.6 statV/cm
--- global fit, n fixed: 5 iterations, chi2red = 1.03, dof = 96 ---
xinf = -9.009 +- 0.011; tinf = 9.80e-10 s
alpha = 5009 +- 14 statV/cm = 1502 +- 4 kV/cm
G = 97.40 +- 0.43 statV/cm = 29.20 +- 0.13 kV/cm
nd from fitted G = 3.003e+20 cm^-3
scatter of 150 refits / predicted error = 0.97, 0.98, 0.92
n free: n = 2.26 +- 0.11, xinf = -9.023 +- 0.013, chi2red = 0.97
correlation(n, xinf) = -0.48
verified
```
